# Van der Waals repulsion between unlike bodies across an intermediate liquid: a numerical check

```python
"""
Result under test: two bodies 1 and 2 across a liquid 3 have the nonretarded
free energy per area G = -A/(12 pi d^2), with
    A = (3/2) kT sum' Li3(D13*D23),  Dj3 = (eps_j - eps_3)/(eps_j + eps_3),
taken at imaginary frequencies i*xi_n, xi_n = 2 pi n kT/hbar (n = 0 halved).
If eps_3 lies between eps_1 and eps_2 at all xi_n, A < 0: the bodies repel.
Symbols: d gap, k wave number along the surfaces, kT thermal energy.
Energies are in eV and lengths in nm unless a label says otherwise.
A material is (list of (strength, resonance energy), (Debye strength, energy)).
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

TEMPERATURE = 298.0
kT = const.k * TEMPERATURE / const.e
HBAR_C = const.hbar * const.c / const.e * 1e9
ZJ = const.e * 1e21            # zJ per eV
PN = const.e * 1e9 * 1e12      # pN per (eV/nm)
KPA = const.e * 1e27 / 1e3     # kPa per (eV/nm^3)

NO_DEBYE = (0.0, 1.0)
oxide = ([(2.0, 13.0), (7.0, 0.06)], NO_DEBYE)
polymer = ([(0.85, 12.0), (0.15, 0.10)], NO_DEBYE)
solvent = ([(1.25, 11.5), (0.30, 0.12)], NO_DEBYE)
water = ([(0.75, 12.5), (3.0, 0.05)], (74.0, 7e-5))
polar = (solvent[0], (37.5, 1e-4))

N_MAX = 20000
xi = 2 * np.pi * kT * np.arange(N_MAX + 1)
weight = np.ones(N_MAX + 1)
weight[0] = 0.5


def response(material, energy):
    oscillators, (debye_strength, debye_energy) = material
    value = 1.0 + debye_strength / (1 + energy / debye_energy)
    for strength, resonance in oscillators:
        value = value + strength / (1 + (energy / resonance) ** 2)
    return value


def contrast(a, b):
    return (a - b) / (a + b)


def li3(x):
    x = np.asarray(x, dtype=float)
    total, power = np.zeros_like(x), np.ones_like(x)
    for m in range(1, 301):
        power = power * x
        total += power / m**3
    return total


def hamaker_terms(body1, body2, liquid):
    e1, e2, e3 = (response(m, xi) for m in (body1, body2, liquid))
    return 1.5 * kT * weight * li3(contrast(e1, e3) * contrast(e2, e3))


for x in (-0.9, -0.2, 0.3, 0.85):
    assert abs(float(li3(x)) - float(mp.re(mp.polylog(3, x)))) < 1e-12


# Lattice of sites that all attract pairwise: does a pair of bodies repel?
def lattice_energy(c1, c2, c3, start2):
    side = 8
    sites = np.array(list(np.ndindex(side, side, side)))
    delta = np.abs(sites[:, None, :] - sites[None, :, :])
    delta = np.minimum(delta, side - delta)
    r2 = (delta**2).sum(axis=2).astype(float)
    np.fill_diagonal(r2, np.inf)
    coupling = np.full(len(sites), c3)
    in_yz = (sites[:, 1] < 2) & (sites[:, 2] < 2)
    coupling[in_yz & (sites[:, 0] < 2)] = c1
    second = (sites[:, 0] >= start2) & (sites[:, 0] < start2 + 2)
    coupling[in_yz & second] = c2
    return -0.5 * coupling @ (r2**-3) @ coupling


def approach_energy(c1, c2, c3):
    return lattice_energy(c1, c2, c3, 2) - lattice_energy(c1, c2, c3, 4)


lattice_between = approach_energy(1.8, 0.6, 1.0)
lattice_like = approach_energy(1.8, 1.8, 1.0)
lattice_vacuum = approach_energy(1.8, 0.6, 0.0)
assert lattice_between > 0 and lattice_like < 0 and lattice_vacuum < 0
predicted_ratio = (1.8 - 1.0) * (0.6 - 1.0) / (1.8 * 0.6)
assert abs(lattice_between / lattice_vacuum - predicted_ratio) < 1e-8


# Matching of potential and normal displacement at both surfaces.
def matching_determinant(e1, e2, e3, s):
    return np.linalg.det(np.array([
        [1, -1, -s, 0], [e1, e3, -e3 * s, 0],
        [0, s, 1, -1], [0, -e3 * s, e3, e2]], dtype=float))


rng = np.random.default_rng(4)
outcomes = set()
for e1, e2, e3 in rng.uniform(1.0, 8.0, size=(14, 3)):
    far = matching_determinant(e1, e2, e3, 0.0)
    integral = quad(lambda u: u * np.log(
        matching_determinant(e1, e2, e3, np.exp(-u / 2)) / far),
        0, 45, epsabs=1e-10, limit=200)[0]
    product = contrast(e1, e3) * contrast(e2, e3)
    assert abs(integral + float(li3(product))) < 1e-7
    between = min(e1, e2) < e3 < max(e1, e2)
    assert (integral > 0) == between
    outcomes.add(between)
assert outcomes == {True, False}


# Real mode frequencies of the lossless layers against the imaginary sum.
def fraction(material):
    x = np.poly1d([1.0, 0.0])
    factors = [(c * e**2, e**2 - x) for c, e in material[0]]
    (s1, f1), (s2, f2) = factors
    denominator = f1 * f2
    return denominator + f2 * s1 + f1 * s2, denominator


def mode_energies(polynomial):
    with mp.workdps(30):
        coefficients = [mp.mpf(float(c)) for c in polynomial.coeffs]
        roots = mp.polyroots(coefficients, maxsteps=3000, extraprec=300)
        squares = np.array([complex(r) for r in roots])
    assert np.all(np.abs(squares.imag) < 1e-7 * np.abs(squares))
    assert np.all(squares.real > 0)
    return np.sqrt(squares.real)


def mode_free_energy(energies):
    return kT * np.sum(np.log(2 * np.sinh(energies / (2 * kT))))


(n1, m1), (n2, m2), (n3, m3) = map(fraction, (oxide, polymer, solvent))
decay = float(np.exp(-1.0))   # plain float: a numpy scalar breaks poly1d
sum13, sum23 = n1 * m3 + n3 * m1, n2 * m3 + n3 * m2
dif13, dif23 = n1 * m3 - n3 * m1, n2 * m3 - n3 * m2
near_modes = mode_energies(sum13 * sum23 - (dif13 * dif23) * decay)
far_modes = np.concatenate([mode_energies(sum13), mode_energies(sum23)])
assert len(near_modes) == len(far_modes)
mode_shift = mode_free_energy(near_modes) - mode_free_energy(far_modes)
zero_point_shift = 0.5 * (near_modes.sum() - far_modes.sum())
eps1, eps2, eps3 = (response(m, xi) for m in (oxide, polymer, solvent))
products = contrast(eps1, eps3) * contrast(eps2, eps3)
imaginary_sum = kT * np.sum(weight * np.log1p(-products * decay))
assert abs(mode_shift / imaginary_sum - 1) < 1e-5
assert mode_shift > 0 and zero_point_shift > 0

# The example: ordering, Hamaker constant and comparison liquids.
assert np.all((eps1 > eps3) & (eps3 > eps2))
terms = hamaker_terms(oxide, polymer, solvent)
A = terms.sum()
assert np.all(terms < 0)
accumulated = np.cumsum(terms) / A
half_energy = xi[np.searchsorted(accumulated, 0.5)]
most_energy = xi[np.searchsorted(accumulated, 0.95)]
retardation_length = HBAR_C / (
    2 * np.sqrt(response(solvent, half_energy)) * half_energy)
water_terms = hamaker_terms(oxide, polymer, water)
polar_terms = hamaker_terms(oxide, polymer, polar)
assert water_terms.sum() > 0
assert polar_terms[0] > 0 and polar_terms.sum() < 0
assert hamaker_terms(oxide, oxide, solvent).sum() > 0
assert hamaker_terms(polymer, polymer, solvent).sum() > 0
vacuum = ([], NO_DEBYE)
A_vacuum = hamaker_terms(oxide, polymer, vacuum).sum()
assert A_vacuum > 0

scan = []
for strength in (0.5, 1.15, 1.35, 2.8):
    trial = ([(strength, 11.5), solvent[0][1]], NO_DEBYE)
    scan.append((strength, hamaker_terms(oxide, polymer, trial).sum()))
assert scan[0][1] > 0 and scan[1][1] < 0
assert scan[2][1] < 0 and scan[3][1] > 0

# Pressure from a numerical derivative of the wave-number integral.
GAP, RADIUS = 2.0, 50.0
nodes, node_weights = np.polynomial.legendre.leggauss(100)
k_grid, k_weights = 5 * (nodes + 1), 5 * node_weights


def direct_free_energy(d):
    logs = np.log1p(-products[:, None] * np.exp(-2 * k_grid * d))
    return kT / (2 * np.pi) * (weight @ logs @ (k_weights * k_grid))


step = 0.01
pressure_numeric = -(direct_free_energy(GAP + step)
                     - direct_free_energy(GAP - step)) / (2 * step)
pressure = -A / (6 * np.pi * GAP**3)
assert abs(direct_free_energy(GAP) / (-A / (12 * np.pi * GAP**2)) - 1) < 1e-6
assert abs(pressure_numeric / pressure - 1) < 3e-4  # step error of order step^2
assert pressure_numeric > 0

# Full Lifshitz expression, written as a distance-dependent Hamaker constant.
u, u_weights = np.polynomial.laguerre.laggauss(40)


def retarded_hamaker(d):
    q = xi[:, None] / HBAR_C
    e1, e2, e3 = eps1[:, None], eps2[:, None], eps3[:, None]
    p0 = np.sqrt(e3) * q
    p = p0 + u / (2 * d)
    p1 = np.sqrt(p**2 + (e1 - e3) * q**2)
    p2 = np.sqrt(p**2 + (e2 - e3) * q**2)
    tm = contrast(e1 * p, e3 * p1) * contrast(e2 * p, e3 * p2)
    te = contrast(p, p1) * contrast(p, p2)
    assert np.all(tm <= 0) and np.all(te <= 0)
    damping = np.exp(-2 * p0 * d - u)
    logs = np.log1p(-tm * damping) + np.log1p(-te * damping)
    integral = (logs * np.exp(u) * p) @ u_weights / (2 * d)
    return -6 * d**2 * kT * np.sum(weight * integral)


assert abs(retarded_hamaker(0.05) / A - 1) < 5e-3
retarded = {d: retarded_hamaker(d) for d in (2.0, 10.0, 100.0)}
assert all(value < 0 for value in retarded.values())
assert abs(retarded[100.0]) < abs(retarded[10.0]) < abs(retarded[2.0]) < abs(A)


# Sphere and wall: volume integral against the Derjaguin construction.
def sphere_factor(radius, gap):
    """Energy divided by (-A), from summing volume elements over the sphere."""
    def integrand(v):
        y = gap * np.expm1(v)
        return (2 * radius - y) * y / (6 * (gap + y)**3) * gap * np.exp(v)
    return quad(integrand, 0, np.log1p(2 * radius / gap), limit=200)[0]


assert abs(sphere_factor(1e4, 1.0) / (1e4 / 6) - 1) < 2e-3
force = -A * RADIUS / (6 * GAP**2)
energy = -A * RADIUS / (6 * GAP)
curvature_ratio = sphere_factor(RADIUS, GAP) / (RADIUS / (6 * GAP))
h = 0.001
sphere_slope = (sphere_factor(1e4, 1 + h) - sphere_factor(1e4, 1 - h)) / (2 * h)
assert abs(-sphere_slope / (1e4 / 6) - 1) < 2e-3
s_nodes, s_weights = np.polynomial.legendre.leggauss(12)
mean_hamaker = sum(0.5 * w * retarded_hamaker(GAP / (0.5 * (s + 1)))
                   for s, w in zip(s_nodes, s_weights))
energy_retarded = -mean_hamaker * RADIUS / (6 * GAP)


# Water film on the oxide; the gap is counted from the film's outer surface.
def film_hamaker(gap, thickness):
    film = response(water, xi)[:, None]
    outer = contrast(film, eps3[:, None])
    inner = contrast(eps1[:, None], film) * np.exp(-u * thickness / gap)
    reflection = (outer + inner) / (1 + outer * inner)
    x = reflection * contrast(eps2, eps3)[:, None]
    integral = (np.log1p(-x * np.exp(-u)) * np.exp(u) * u) @ u_weights
    return -1.5 * kT * np.sum(weight * integral)


assert abs(film_hamaker(GAP, 0.0) / A - 1) < 1e-6
thick_limit = hamaker_terms(water, polymer, solvent).sum()
assert abs(film_hamaker(GAP, 1e9) / thick_limit - 1) < 1e-6
FILM = 0.3
A_film = film_hamaker(GAP, FILM)

# Stray charge: point charge in the field of a uniformly charged wall.
CHARGES, WALL_CHARGE = 10, 1e-3      # elementary charges, uC/cm2
field = WALL_CHARGE * 1e-2 / (const.epsilon_0 * (eps2[0] + eps3[0]))
charge_force = CHARGES * const.e * field * 1e12
charge_work = CHARGES * field * RADIUS * 1e-9 / kT


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("temperature", TEMPERATURE, "K")
show("thermal energy kT", kT * 1e3, "meV")
show("first nonzero imaginary frequency", xi[1], "eV")
for name, material in (("oxide", oxide), ("polymer", polymer),
                       ("solvent", solvent), ("water-like", water),
                       ("polar solvent", polar)):
    text = ", ".join(f"{c:g} at {e:g} eV" for c, e in material[0])
    print(f"{name} oscillators: {text}; Debye {material[1][0]:g}"
          f" at {material[1][1]:g} eV")
for index in (0, 1, 62):
    print(f"at {xi[index]:.3f} eV: eps oxide {eps1[index]:.4f}, solvent "
          f"{eps3[index]:.4f}, polymer {eps2[index]:.4f}, "
          f"product {products[index]:.5f}")
show("lattice approach energy, liquid between", lattice_between, "pair units")
show("lattice approach energy, like bodies", lattice_like, "pair units")
show("lattice approach energy, vacuum", lattice_vacuum, "pair units")
show("mode free-energy shift at 2kd=1", mode_shift * 1e3, "meV", 6)
show("same from imaginary frequencies", imaginary_sum * 1e3, "meV", 6)
show("zero-point part of shift", zero_point_shift * 1e3, "meV", 6)
show("Hamaker constant A, solvent", A * ZJ, "zJ")
show("A in thermal units", A / kT, "kT")
show("zero-frequency part of A", terms[0] * ZJ, "zJ")
show("A without zero-frequency part", (A - terms[0]) * ZJ, "zJ")
show("half of A comes from below", half_energy, "eV")
show("95 percent of A comes from below", most_energy, "eV")
show("retardation length", retardation_length, "nm", 3)
show("A across vacuum", A_vacuum * ZJ, "zJ")
show("A, water-like liquid", water_terms.sum() * ZJ, "zJ")
show("its zero-frequency part", water_terms[0] * ZJ, "zJ")
show("its number of repulsive terms", int(np.sum(water_terms < 0)))
show("A, polar solvent", polar_terms.sum() * ZJ, "zJ")
show("its zero-frequency part", polar_terms[0] * ZJ, "zJ")
for strength, value in scan:
    show(f"A for solvent UV strength {strength}", value * ZJ, "zJ")
show("gap", GAP, "nm")
show("particle radius", RADIUS, "nm")
show("flat-wall pressure (positive repels)", pressure * KPA, "kPa")
show("particle force (positive repels)", force * PN, "pN")
show("particle energy, Derjaguin", energy / kT, "kT")
show("particle energy with retardation", energy_retarded / kT, "kT")
show("curvature factor on energy", curvature_ratio)
for distance, value in retarded.items():
    show(f"retarded A at {distance:g} nm", value * ZJ, "zJ")
show("water film thickness", FILM, "nm")
show("A with water film on oxide", A_film * ZJ, "zJ")
show("stray charges on particle", CHARGES, "e")
show("wall charge", WALL_CHARGE, "uC/cm2")
show("stray-charge force size", charge_force, "pN", 3)
show("stray-charge work over one radius", charge_work, "kT", 3)
print("success")
```

Running it gives:

```
temperature: 298 K
thermal energy kT: 25.68 meV
first nonzero imaginary frequency: 0.1614 eV
oxide oscillators: 2 at 13 eV, 7 at 0.06 eV; Debye 0 at 1 eV
polymer oscillators: 0.85 at 12 eV, 0.15 at 0.1 eV; Debye 0 at 1 eV
solvent oscillators: 1.25 at 11.5 eV, 0.3 at 0.12 eV; Debye 0 at 1 eV
water-like oscillators: 0.75 at 12.5 eV, 3 at 0.05 eV; Debye 74 at 7e-05 eV
polar solvent oscillators: 1.25 at 11.5 eV, 0.3 at 0.12 eV; Debye 37.5 at 0.0001 eV
at 0.000 eV: eps oxide 10.0000, solvent 2.5500, polymer 2.0000, product -0.07176
at 0.161 eV: eps oxide 3.8501, solvent 2.3566, polymer 1.8915, product -0.02635
at 10.004 eV: eps oxide 2.2564, solvent 1.7116, polymer 1.5015, product -0.00898
lattice approach energy, liquid between: 1.733 pair units
lattice approach energy, like bodies: -3.466 pair units
lattice approach energy, vacuum: -5.848 pair units
mode free-energy shift at 2kd=1: 13.0323 meV
same from imaginary frequencies: 13.0323 meV
zero-point part of shift: 13.0015 meV
Hamaker constant A, solvent: -8.519 zJ
A in thermal units: -2.071 kT
zero-frequency part of A: -0.2195 zJ
A without zero-frequency part: -8.3 zJ
half of A comes from below: 8.229 eV
95 percent of A comes from below: 34.37 eV
retardation length: 8.87 nm
A across vacuum: 73.79 zJ
A, water-like liquid: 5.36 zJ
its zero-frequency part: 2.551 zJ
its number of repulsive terms: 1.377e+04
A, polar solvent: -6.501 zJ
its zero-frequency part: 1.815 zJ
A for solvent UV strength 0.5: 19.55 zJ
A for solvent UV strength 1.15: -7.122 zJ
A for solvent UV strength 1.35: -9.377 zJ
A for solvent UV strength 2.8: 16.86 zJ
gap: 2 nm
particle radius: 50 nm
flat-wall pressure (positive repels): 56.49 kPa
particle force (positive repels): 17.75 pN
particle energy, Derjaguin: 8.628 kT
particle energy with retardation: 5.99 kT
curvature factor on energy: 0.8623
retarded A at 2 nm: -7.647 zJ
retarded A at 10 nm: -4.564 zJ
retarded A at 100 nm: -0.8164 zJ
water film thickness: 0.3 nm
A with water film on oxide: -5.294 zJ
stray charges on particle: 10 e
wall charge: 0.001 uC/cm2
stray-charge force size: 0.398 pN
stray-charge work over one radius: 4.83 kT
success
```
